# Elastic energy of a coherent core-shell nanowire: a numerical check

```python
# Result under test: elastic energy per length of a coherent core-shell wire,
#     W = E/(1-nu) * eps^2 * pi R^2 * f (1-f),     f = a^2/R^2.
# a, R: core and outer radius; E, nu: common Young modulus and Poisson ratio;
# eps: dilational misfit of the core relative to the shell lattice.
# The side surface is free; axial force and bending moment vanish.
# Roads: symbolic solution of the boundary-value problem, and a finite-element
# energy minimization over the cross-section with general elastic constants.
# Working units: nm and GPa, so energy per length is in GPa nm^2 = nJ/m.
import numpy as np
import sympy as sp
from scipy import constants, sparse
from scipy.integrate import dblquad
from scipy.sparse.linalg import splu

EV = 1e-18 / constants.e          # one GPa nm^3 expressed in eV


def formula(E, nu, eps, R, f):
    return E / (1 - nu) * eps**2 * np.pi * R**2 * f * (1 - f)


# ---------- symbolic boundary-value problem ----------
def symbolic_tests():
    E, nu, eps, a, R, r = sp.symbols("E nu eps a R r", positive=True)
    e, Ac, As, B = sp.symbols("e Ac As B")
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))

    def fields(u, eigen):
        strain = [sp.diff(u, r) - eigen, sp.expand(u / r) - eigen, e - eigen]
        stress = [lam * sum(strain) + 2 * mu * s for s in strain]
        return strain, stress

    uc, us = Ac * r, As * r + B / r
    _, sc = fields(uc, eps)
    _, ss = fields(us, 0)
    sol = sp.solve([(uc - us).subs(r, a), (sc[0] - ss[0]).subs(r, a),
                    ss[0].subs(r, R)], [Ac, As, B], dict=True)[0]
    f, M = a**2 / R**2, E / (1 - nu)

    def same(x, y):
        assert sp.simplify(x - y) == 0

    same(sol[B], (1 + nu) * eps * a**2 / (2 * (1 - nu)))
    same(sol[As], -nu * e + (1 + nu) * (1 - 2 * nu) * eps * f / (2 * (1 - nu)))
    strain_c, sc = fields(uc.subs(sol), eps)
    strain_s, ss = fields(us.subs(sol), 0)
    same(sc[0], -M * eps * (1 - f) / 2)
    same(sc[1], sc[0])
    same(ss[0], -M * eps * f / 2 * (R**2 / r**2 - 1))
    same(ss[1], M * eps * f / 2 * (R**2 / r**2 + 1))

    def over_area(core, shell):
        ic = sp.integrate(sp.expand(sp.simplify(core) * 2 * sp.pi * r), (r, 0, a))
        js = sp.integrate(sp.expand(sp.simplify(shell) * 2 * sp.pi * r), (r, a, R))
        return ic + js

    force = over_area(sc[2], ss[2])
    same(force, E * sp.pi * R**2 * (e - f * eps))
    same(sc[2].subs(e, f * eps), -M * eps * (1 - f))
    same(ss[2].subs(e, f * eps), M * eps * f)
    same(strain_s[1].subs({e: f * eps, r: R}), f * eps)
    energy = over_area(sum(s * t for s, t in zip(sc, strain_c)) / 2,
                       sum(s * t for s, t in zip(ss, strain_s)) / 2)
    relaxed = M * eps**2 * sp.pi * R**2 * f * (1 - f)
    same(energy.subs(e, f * eps), relaxed)
    same(energy, relaxed + E * sp.pi * R**2 * (e - f * eps)**2 / 2)


symbolic_tests()


# ---------- finite elements: generalized plane strain ----------
def cubic(c11, c12, c44, axes=np.eye(3)):
    """6x6 stiffness; rows of axes are wire x, y, z in crystal coordinates."""
    A = np.array(axes, float)
    A /= np.linalg.norm(A, axis=1)[:, None]
    d = np.eye(3)
    C = (c12 * np.einsum("ij,kl->ijkl", d, d)
         + c44 * (np.einsum("ik,jl->ijkl", d, d) + np.einsum("il,jk->ijkl", d, d))
         + (c11 - c12 - 2 * c44) * np.einsum("ip,jp,kp,lp->ijkl", A, A, A, A))
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
    return np.array([[C[p + q] for q in pairs] for p in pairs])


def isotropic(E, nu):
    lam, mu = E * nu / ((1 + nu) * (1 - 2 * nu)), E / (2 * (1 + nu))
    return cubic(lam + 2 * mu, lam, mu)


def minimize_energy(core, shell, a, R, eps, rings=6, sectors=24,
                    shift=0.0, faceted=False):
    """Minimum energy per length and mean axial strain, nine-node elements."""
    m = 2 * sectors
    theta = 2 * np.pi * np.arange(m) / m
    profile = np.ones(m)
    if faceted:                   # hexagon with the area of the unit circle
        apothem = np.sqrt(np.pi / (2 * np.sqrt(3)))
        profile = apothem / np.cos(theta % (np.pi / 3) - np.pi / 6)
    unit = profile[:, None] * np.column_stack([np.cos(theta), np.sin(theta)])
    centre = np.array([shift, 0.0])
    t = np.arange(1, 2 * rings + 1) / (2 * rings)
    inner = [centre + a * s * unit for s in t]
    outer = [(1 - s) * inner[-1] + s * R * unit for s in t]
    xy = np.vstack([centre[None, :]] + inner + outer)
    ids = np.zeros((4 * rings + 1, m), int)
    ids[1:] = 1 + np.arange(4 * rings * m).reshape(4 * rings, m)
    conn = np.array([[ids[2 * i + p, (2 * j + q) % m]
                      for p in range(3) for q in range(3)]
                     for i in range(2 * rings) for j in range(sectors)])
    ne, nn = len(conn), len(xy)
    in_core = np.arange(ne) < rings * sectors
    D = np.where(in_core[:, None, None], core, shell)
    eigen = np.where(in_core[:, None], eps * np.array([1, 1, 1, 0, 0, 0.0]), 0.0)
    X = xy[conn]
    K, F, W0 = np.zeros((ne, 30, 30)), np.zeros((ne, 30)), 0.0

    def lagrange(x):
        return (np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2]),
                np.array([x - 0.5, -2 * x, x + 0.5]))

    points, weights = np.polynomial.legendre.leggauss(3)
    for x1, w1 in zip(points, weights):
        for x2, w2 in zip(points, weights):
            (L1, d1), (L2, d2) = lagrange(x1), lagrange(x2)
            N = np.outer(L1, L2).ravel()
            dN = np.array([np.outer(d1, L2).ravel(), np.outer(L1, d2).ravel()])
            J = np.einsum("dn,enk->edk", dN, X)
            grad = np.linalg.inv(J) @ dN
            w = w1 * w2 * np.abs(np.linalg.det(J))
            pos = np.einsum("n,enk->ek", N, X)
            gx, gy = grad[:, 0], grad[:, 1]
            Bm = np.zeros((ne, 6, 30))
            Bm[:, 0, 0:27:3] = gx
            Bm[:, 1, 1:27:3] = gy
            Bm[:, 5, 0:27:3] = gy
            Bm[:, 5, 1:27:3] = gx
            Bm[:, 4, 2:27:3] = gx
            Bm[:, 3, 2:27:3] = gy
            Bm[:, 2, 27] = 1          # stretch, then two bending modes
            Bm[:, 2, 28:30] = pos / R
            BT = np.transpose(Bm, (0, 2, 1))
            K += w[:, None, None] * (BT @ (D @ Bm))
            s0 = np.einsum("eij,ej->ei", D, eigen)
            F += w[:, None] * np.einsum("eij,ej->ei", BT, s0)
            W0 += 0.5 * np.sum(w * np.sum(s0 * eigen, axis=1))
    dof = (3 * conn[:, :, None] + np.arange(3)).reshape(ne, 27)
    dof = np.hstack([dof, np.tile(3 * nn + np.arange(3), (ne, 1))])
    size = 3 * nn + 3
    rows, cols = np.repeat(dof, 30, axis=1).ravel(), np.tile(dof, (1, 30)).ravel()
    Kg = sparse.coo_matrix((K.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    Fg = np.bincount(dof.ravel(), weights=F.ravel(), minlength=size)
    pinned = [0, 1, 2, 3 * ids[-1, 0] + 1]     # rigid motions only
    free = np.setdiff1d(np.arange(3 * nn), pinned)
    glob = 3 * nn + np.arange(3)
    coupling = Kg[free][:, glob].toarray()
    lu = splu(Kg[free][:, free].tocsc())
    y = lu.solve(np.column_stack([Fg[free], coupling]))
    g = np.linalg.solve(Kg[glob][:, glob].toarray() - coupling.T @ y[:, 1:],
                        Fg[glob] - coupling.T @ y[:, 0])
    u = y[:, 0] - y[:, 1:] @ g
    return W0 - 0.5 * (Fg[free] @ u + Fg[glob] @ g), g[0]


# ---------- worked example: rough SiGe core / Si shell values ----------
E, nu, eps, a, R = 160.0, 0.22, 0.01, 10.0, 20.0
f = (a / R)**2
M = E / (1 - nu)
W = formula(E, nu, eps, R, f)
iso = isotropic(E, nu)
print(f"Young modulus {E:.0f} GPa, Poisson ratio {nu:.2f}, misfit {eps:.3f}")
print(f"core radius {a:.0f} nm, outer radius {R:.0f} nm, core fraction {f:.2f}")
print(f"biaxial modulus E/(1-nu): {M:.1f} GPa")
print(f"cross-section area: {np.pi*R**2:.1f} nm^2")
print(f"energy density scale M eps^2: {M*eps**2*EV:.4f} eV/nm^3")
print(f"energy per length: {W*EV:.2f} eV/nm = {W:.3f} nJ/m")
print(f"common axial strain: {f*eps:.5f}")
print(f"core radial and hoop stress: {-M*eps*(1-f)/2:.3f} GPa")
print(f"core axial stress: {-M*eps*(1-f):.3f} GPa")
print(f"shell axial stress: {M*eps*f:.3f} GPa")
print(f"shell hoop stress at interface: {M*eps*f/2*(1/f+1):.3f} GPa")
print(f"shell hoop stress at surface: {M*eps*f:.3f} GPa")
print(f"thick-shell limit at this core radius: {M*eps**2*np.pi*a**2*EV:.2f} eV/nm")
clamp = 0.5 * E * np.pi * R**2 * (f * eps)**2
print(f"extra energy if length is held at shell lattice: {clamp*EV:.2f} eV/nm")

print("core fraction | formula eV/nm | finite elements eV/nm")
for frac in (0.10, 0.25, 0.50, 0.75, 0.90):
    num, axial = minimize_energy(iso, iso, R * np.sqrt(frac), R, eps)
    ref = formula(E, nu, eps, R, frac)
    assert abs(num / ref - 1) < 1e-3           # discretization error
    assert abs(axial / (frac * eps) - 1) < 1e-3
    print(f"  {frac:.2f} | {ref*EV:.3f} | {num*EV:.3f}")
other = isotropic(E, 0.40)
num, _ = minimize_energy(other, other, a, R, eps)
assert abs(num / formula(E, 0.40, eps, R, f) - 1) < 1e-3

# Unequal moduli destroy the symmetry between f and 1-f.
soft = isotropic(E / 2, nu)
low, _ = minimize_energy(soft, iso, R * np.sqrt(0.25), R, eps)
high, _ = minimize_energy(soft, iso, R * np.sqrt(0.75), R, eps)
assert abs(high / low - 1) > 0.05
print(f"core modulus halved: W(f=0.75)/W(f=0.25) = {high/low:.3f}")

# ---------- size of neglected effects ----------
def percent(value):
    return 100 * (value / W - 1)


si = np.array([166.0, 64.0, 80.0])             # rough cubic constants, GPa
ge = np.array([129.0, 48.0, 67.0])
x_ge = 0.25
alloy = (1 - x_ge) * si + x_ge * ge
print("rough Si c11, c12, c44: " + ", ".join(f"{c:.0f}" for c in si) + " GPa")
print("rough Ge c11, c12, c44: " + ", ".join(f"{c:.0f}" for c in ge) + " GPa")
print(f"germanium fraction of core: {x_ge:.2f}")
orientations = {"[100]": np.eye(3),
                "[110]": [[0, 0, 1], [1, -1, 0], [1, 1, 0]],
                "[111]": [[1, -1, 0], [1, 1, -2], [1, 1, 1]]}
for name, axes in orientations.items():
    c_si, c_al = cubic(*si, axes), cubic(*alloy, axes)
    both, _ = minimize_energy(c_si, c_si, a, R, eps)
    mixed, _ = minimize_energy(c_al, c_si, a, R, eps)
    print(f"{name} wire: cubic Si {percent(both):+.1f} %, "
          f"with alloy core {percent(mixed):+.1f} % against formula")
    if name == "[110]":
        fine, _ = minimize_energy(c_al, c_si, a, R, eps, rings=12, sectors=48)
        mesh_shift = 100 * (fine / mixed - 1)
        assert abs(mesh_shift) < 0.1
print(f"mesh refinement shift, [110] alloy core: {mesh_shift:+.5f} %")

hexagon, _ = minimize_energy(iso, iso, a, R, eps, faceted=True)
print(f"hexagonal core and surface, same areas, unrefined mesh: {percent(hexagon):+.3f} %")
offset = 4.0
moved, _ = minimize_energy(iso, iso, a, R, eps, shift=offset)
assert moved < 0.99 * W
print(f"core off centre by {offset:.0f} nm: {percent(moved):+.2f} %")

tau = 1.0                                       # N/m = GPa nm, rough
surface = 4 * np.pi * R * tau * f * eps
print(f"surface stress {tau:.0f} N/m: {surface*EV:+.2f} eV/nm, {100*surface/W:.1f} %")
d_alpha, d_temp = 0.8e-6, 500.0                 # rough expansion difference
thermal = 100 * ((1 + d_alpha * d_temp / eps)**2 - 1)
print(f"expansion difference {d_alpha:.1e} 1/K over {d_temp:.0f} K: {thermal:.1f} %")
reference = 100 * (1 - 1 / (1 + eps)**2)
print(f"misfit referred to core instead of shell lattice: {reference:.1f} %")
length = 1000.0
print(f"end zones, one radius each, of a {length:.0f} nm wire: {200*R/length:.1f} %")

# First misfit loop: line energy of a straight edge dislocation.
b, mu = 0.38, E / (2 * (1 + nu))
r0, h = b / 4, R - a
line = mu * b**2 / (4 * np.pi * (1 - nu)) * np.log(h / r0)


def edge_density(angle, log_r):
    r = np.exp(log_r)
    pref = mu * b / (2 * np.pi * (1 - nu)) / r
    srr = stt = -pref * np.sin(angle)
    srt = pref * np.cos(angle)
    dens = (srr**2 + stt**2 + 2 * srt**2 - nu * (srr + stt)**2) / (4 * mu)
    return dens * r**2


quad, _ = dblquad(edge_density, np.log(r0), np.log(h), 0, 2 * np.pi)
assert abs(quad / line - 1) < 1e-8
cost = 2 * np.pi * a * line
gain = b * np.pi * a**2 * M * eps * (1 - f)
print(f"Burgers vector {b:.2f} nm, core cut-off {r0:.3f} nm, outer cut-off {h:.0f} nm")
print(f"shear modulus {mu:.1f} GPa, edge line energy {line*EV:.1f} eV/nm")
print(f"loop cost {cost*EV:.0f} eV, work of misfit stress {gain*EV:.0f} eV")
print(f"work/cost {gain/cost:.2f}; equal at misfit {eps*cost/gain:.4f}")
print("finished without a failed check")
```

Output:

```
Young modulus 160 GPa, Poisson ratio 0.22, misfit 0.010
core radius 10 nm, outer radius 20 nm, core fraction 0.25
biaxial modulus E/(1-nu): 205.1 GPa
cross-section area: 1256.6 nm^2
energy density scale M eps^2: 0.1280 eV/nm^3
energy per length: 30.17 eV/nm = 4.833 nJ/m
common axial strain: 0.00250
core radial and hoop stress: -0.769 GPa
core axial stress: -1.538 GPa
shell axial stress: 0.513 GPa
shell hoop stress at interface: 1.282 GPa
shell hoop stress at surface: 0.513 GPa
thick-shell limit at this core radius: 40.22 eV/nm
extra energy if length is held at shell lattice: 3.92 eV/nm
core fraction | formula eV/nm | finite elements eV/nm
  0.10 | 14.480 | 14.481
  0.25 | 30.167 | 30.166
  0.50 | 40.222 | 40.222
  0.75 | 30.167 | 30.166
  0.90 | 14.480 | 14.480
core modulus halved: W(f=0.75)/W(f=0.25) = 1.239
rough Si c11, c12, c44: 166, 64, 80 GPa
rough Ge c11, c12, c44: 129, 48, 67 GPa
germanium fraction of core: 0.25
[100] wire: cubic Si -3.7 %, with alloy core -6.1 % against formula
[110] wire: cubic Si +3.3 %, with alloy core +0.6 % against formula
[111] wire: cubic Si +5.6 %, with alloy core +2.8 % against formula
mesh refinement shift, [110] alloy core: -0.00027 %
hexagonal core and surface, same areas, unrefined mesh: -0.713 %
core off centre by 4 nm: -5.54 %
surface stress 1 N/m: +3.92 eV/nm, 13.0 %
expansion difference 8.0e-07 1/K over 500 K: 8.2 %
misfit referred to core instead of shell lattice: 2.0 %
end zones, one radius each, of a 1000 nm wire: 4.0 %
Burgers vector 0.38 nm, core cut-off 0.095 nm, outer cut-off 10 nm
shear modulus 65.6 GPa, edge line energy 28.1 eV/nm
loop cost 1764 eV, work of misfit stress 1146 eV
work/cost 0.65; equal at misfit 0.0154
finished without a failed check
```
